# Curie temperature of a short-circuited ferroelectric-paraelectric superlattice: a numerical check

```python
"""Curie temperature of a short-circuited ferroelectric-paraelectric superlattice.

Result under test: with equal Curie constants C and a polarisation kept uniform
by electrostatics, Tc = sum_i f_i T_i.
f_i: thickness fraction; T_i: Curie-Weiss temperature of the clamped layer.
Layer energy density: a P^2/2 + b P^4/4, a = (T - T_i)/(eps0 C).
eb: relative background permittivity; ex: relative in-plane permittivity;
g: gradient coefficient, energy density g |grad P|^2 / 2, for the normal
component P only (the in-plane response is local, with fixed ex);
lam: effective screening length of each electrode; k: in-plane wavevector.
SI units inside the program; other units only when printing.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0 as eps0
from scipy.optimize import brentq, fsolve

# ---------- inputs: rough round values for barium strontium titanate ----------
C = 1.0e5
T_free = np.array([300.0, 130.0])
misfit = np.array([-0.01, 0.0])
Q11, Q12 = 0.10, -0.034
s11, s12 = 8.0e-12, -2.5e-12
b = np.array([2.0e9, 5.0e9])
thick = np.array([2.0e-9, 1.2e-9])
n_periods = 30
eb = 7.0
g = 1.0e-10
lam = 1.0e-11
T_use = 300.0
period = thick.sum()
f = thick / period
L = n_periods * period

# ---------- clamping: Legendre transform of the Gibbs energy ----------
a_, u_, S11, S12, q11, q12, x1, x2, Px, Pz = sp.symbols(
    "a u S11 S12 q11 q12 x1 x2 Px Pz")
gibbs = (a_ * (Px**2 + Pz**2) / 2 - S11 * (x1**2 + x2**2) / 2 - S12 * x1 * x2
         - q11 * x1 * Px**2 - q12 * x2 * Px**2 - q12 * (x1 + x2) * Pz**2)
stress = sp.solve([-sp.diff(gibbs, x1) - u_, -sp.diff(gibbs, x2) - u_],
                  [x1, x2], dict=True)[0]
clamped = sp.expand((gibbs + u_ * (x1 + x2)).subs(stress))
coef_z = 2 * clamped.subs(Px, 0).expand().coeff(Pz, 2)
coef_x = 2 * clamped.subs(Pz, 0).expand().coeff(Px, 2)
assert sp.simplify(coef_z - (a_ - 4 * q12 * u_ / (S11 + S12))) == 0
assert sp.simplify(coef_x - (a_ - 2 * (q11 + q12) * u_ / (S11 + S12))) == 0
T_layer = T_free + 4 * eps0 * C * Q12 * misfit / (s11 + s12)
T_inplane = T_free + 2 * eps0 * C * (Q11 + Q12) * misfit / (s11 + s12)


# ---------- layer model: Maxwell conditions plus layer equation of state ----------
def layer_fields(P, frac, eb_rel):
    """Fields from eps0*eb*E_i + P_i = D and sum_i frac_i E_i = 0."""
    n = len(P)
    A = np.zeros((n + 1, n + 1))
    A[:n, :n] = np.eye(n)
    A[:n, n] = -1.0
    A[n, :n] = frac
    scaled = np.linalg.solve(A, np.append(-np.asarray(P, float), 0.0))[:n]
    return scaled / (eps0 * eb_rel)


def layer_curie(T_i, C_i, frac, eb_rel):
    """Highest T at which the linear layer equations have a nonzero solution."""
    n = len(T_i)
    response = np.column_stack([layer_fields(e, frac, eb_rel) for e in np.eye(n)])
    M = np.diag(T_i) + eps0 * np.asarray(C_i)[:, None] * response
    return np.linalg.eigvals(M).real.max()


Tc = float(f @ T_layer)
stiff = 1e-4 * eb                       # approaches strictly uniform polarisation
Tc_stiff = layer_curie(T_layer, [C, C], f, stiff)
assert abs(Tc_stiff - Tc) < 2e-3
rng = np.random.default_rng(3)
T5 = rng.uniform(50, 600, 5)
f5 = rng.uniform(0.2, 1.0, 5)
f5 /= f5.sum()
assert abs(layer_curie(T5, [C] * 5, f5, stiff) - f5 @ T5) < 2e-3

C_uneq = C * np.array([1.1, 0.9])
Tc_uneq = (f * T_layer / C_uneq).sum() / (f / C_uneq).sum()
assert abs(layer_curie(T_layer, C_uneq, f, stiff) - Tc_uneq) < 2e-3
assert abs(Tc_uneq - Tc) > 1.0          # equality of the constants matters

dT = T_layer[0] - T_layer[1]
Tc_eb = layer_curie(T_layer, [C, C], f, eb)
shift_eb = eb * f[0] * f[1] * dT**2 / C
assert abs((Tc_eb - Tc) / shift_eb - 1) < 0.05
quad = np.roots([eb / C, 1 - eb / C * T_layer.sum(),
                 eb / C * T_layer.prod() - Tc]).real.max()
assert abs(quad - Tc_eb) < 1e-5


# ---------- polarisation below the transition ----------
def uniform_P(T):
    return np.sqrt((Tc - T) / (eps0 * C * (f @ b)))


def solve_P(T, eb_rel):
    def residual(P):
        a = (T - T_layer) / (eps0 * C)
        return eps0 * eb_rel * (a * P + b * P**3 - layer_fields(P, f, eb_rel))
    sol, _, ok, msg = fsolve(residual, [uniform_P(T)] * 2, xtol=1e-12,
                             full_output=True)
    assert np.abs(residual(sol)).max() < 1e-10, msg
    return sol


for T in (T_use, Tc - 10.0):
    assert np.allclose(solve_P(T, 1e-2 * eb), uniform_P(T), rtol=5e-3)
P_use = solve_P(T_use, eb)
E_use = layer_fields(P_use, f, eb)
assert E_use[0] < 0 < E_use[1]

# ---------- film model: discretised in z, modulated as cos(kx) ----------
assert T_inplane.max() < Tc             # the normal component orders first
ex = float(f @ (C / (Tc - T_inplane)))


def film_curie(per, reps, k, screen, grad, cells=16):
    """Highest instability temperature; half paraelectric layers at both ends."""
    h = per / cells
    zmid = (np.arange(cells) + 0.5) / cells
    one = np.where(np.abs(zmid - 0.5) < f[0] / 2, T_layer[0], T_layer[1])
    Tz = np.tile(one, reps)
    m = len(Tz)
    D = np.diff(np.eye(m + 1), axis=0)
    mass = np.full(m + 1, h)
    mass[[0, -1]] = h / 2
    K = eps0 * eb * D.T @ D / h + np.diag(eps0 * ex * k**2 * mass)
    K[0, 0] += eps0 / screen
    K[-1, -1] += eps0 / screen
    depol = D @ np.linalg.solve(K, D.T) / h
    N = np.diff(np.eye(m), axis=0) / h
    M = np.diag(Tz) - eps0 * C * (depol + grad * (k**2 * np.eye(m) + N.T @ N))
    return np.linalg.eigvalsh((M + M.T) / 2)[-1]


ideal = 1e-19                           # practically perfect screening
assert abs(film_curie(period, 1, 0.0, ideal, 0.0) - Tc_eb) < 1e-2

# limiting period for a uniform first instability
delta_a = dT / (eps0 * C)
period_lim = np.sqrt(12 * g / (eps0 * ex)) / (delta_a * f[0] * f[1])


def gain(per):
    return (film_curie(per, 1, 1e7, ideal, g, 64)
            - film_curie(per, 1, 0.0, ideal, g, 64))


period_num = brentq(gain, 0.5 * period_lim, 2 * period_lim, xtol=1e-12)
assert abs(period_num / period_lim - 1) < 0.06
assert period < period_num

k_grid = np.linspace(0.0, 1.0e9, 26)
scan_ideal = np.array([film_curie(period, n_periods, k, ideal, g) for k in k_grid])
assert scan_ideal.argmax() == 0         # uniform state comes first
long_period = 20e-9
scan_long = np.array([film_curie(long_period, 1, k, ideal, g, 64) for k in k_grid])
i_long = scan_long.argmax()
assert i_long > 0 and scan_long[i_long] > Tc + 10

# imperfect electrodes
scan_real = np.array([film_curie(period, n_periods, k, lam, g) for k in k_grid])
shift_el = -2 * C * lam / L
assert abs((scan_real[0] - scan_ideal[0]) / shift_el - 1) < 0.03
i_real = scan_real.argmax()

# each layer loses a tenth of its own misfit strain, so the unstrained Sr-rich
# layers stay as they are; a common change of in-plane lattice constant differs
relax = 0.1
T_relaxed = T_free + 4 * eps0 * C * Q12 * (1 - relax) * misfit / (s11 + s12)
shift_relax = float(f @ T_relaxed) - Tc


# ---------- output ----------
def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (rough round values)")
show("Curie constant", C, "K", ".2e")
show("free Curie-Weiss T, Ba-rich", T_free[0], "K")
show("free Curie-Weiss T, Sr-rich", T_free[1], "K")
show("misfit strain, Ba-rich", 100 * misfit[0], "%")
show("misfit strain, Sr-rich", 100 * misfit[1], "%")
show("Q11", Q11, "m4/C2")
show("Q12", Q12, "m4/C2")
show("s11", s11 * 1e12, "1/TPa")
show("s12", s12 * 1e12, "1/TPa")
show("b, Ba-rich", b[0], "J m5/C4", ".2e")
show("b, Sr-rich", b[1], "J m5/C4", ".2e")
show("thickness, Ba-rich", thick[0] * 1e9, "nm")
show("thickness, Sr-rich", thick[1] * 1e9, "nm")
show("number of periods", n_periods, "", "d")
show("film thickness", L * 1e9, "nm")
show("background permittivity (relative)", eb)
show("gradient coefficient g", g, "J m3/C2", ".1e")
show("electrode screening length", lam * 1e9, "nm")
print("MAIN RESULT")
show("thickness fraction, Ba-rich", f[0])
show("thickness fraction, Sr-rich", f[1])
show("clamped Curie-Weiss T, Ba-rich", T_layer[0], "K", ".1f")
show("clamped Curie-Weiss T, Sr-rich", T_layer[1], "K", ".1f")
show("Tc, weighted mean", Tc, "K", ".2f")
show("Tc, eigenvalue, stiff limit", Tc_stiff, "K", ".2f")
show("Tc, weighted mean, Celsius", Tc - 273.15, "C", ".1f")
show("five-layer test, mean", f5 @ T5, "K", ".2f")
show("five-layer test, eigenvalue", layer_curie(T5, [C] * 5, f5, stiff), "K", ".2f")
print("AT THE TEMPERATURE OF USE")
show("temperature", T_use, "K")
show("mean quartic coefficient", f @ b, "J m5/C4", ".3e")
show("P, uniform formula", uniform_P(T_use) * 100, "uC/cm2", ".2f")
show("P, Ba-rich, finite background", P_use[0] * 100, "uC/cm2", ".2f")
show("P, Sr-rich, finite background", P_use[1] * 100, "uC/cm2", ".2f")
show("field, Ba-rich", E_use[0] * 1e-8, "MV/cm", ".3f")
show("field, Sr-rich", E_use[1] * 1e-8, "MV/cm", ".3f")
print("NEGLECTED EFFECTS")
show("eb*dT/C", eb * dT / C, "", ".4f")
show("background shift, leading formula", shift_eb, "K", ".2f")
show("background shift, eigenvalue", Tc_eb - Tc, "K", ".2f")
show("shift, C +10% Ba-rich, -10% Sr-rich", Tc_uneq - Tc, "K", ".1f")
show("shift, 10% strain relaxation, Ba-rich only", shift_relax, "K", ".1f")
show("in-plane instability T, Ba-rich", T_inplane[0], "K", ".1f")
show("in-plane instability T, Sr-rich", T_inplane[1], "K", ".1f")
show("in-plane permittivity at Tc (relative)", ex, "", ".0f")
show("limiting period, formula", period_lim * 1e9, "nm", ".2f")
show("limiting period, film model", period_num * 1e9, "nm", ".2f")
show("film model Tc, ideal electrodes", scan_ideal[0], "K", ".1f")
show("electrode shift, uniform mode, formula", shift_el, "K", ".1f")
show("film Tc, real electrodes, uniform", scan_real[0], "K", ".1f")
show("film Tc, real electrodes, best k", scan_real[i_real], "K", ".1f")
show("that best k", k_grid[i_real] * 1e-9, "1/nm", ".2f")
show("long period for comparison", long_period * 1e9, "nm")
show("long period: first instability", scan_long[i_long], "K", ".0f")
show("long period: its k", k_grid[i_long] * 1e-9, "1/nm", ".2f")
print("PASS")
```

Output:

```
INPUTS (rough round values)
Curie constant: 1.00e+05 K
free Curie-Weiss T, Ba-rich: 300 K
free Curie-Weiss T, Sr-rich: 130 K
misfit strain, Ba-rich: -1 %
misfit strain, Sr-rich: 0 %
Q11: 0.1 m4/C2
Q12: -0.034 m4/C2
s11: 8 1/TPa
s12: -2.5 1/TPa
b, Ba-rich: 2.00e+09 J m5/C4
b, Sr-rich: 5.00e+09 J m5/C4
thickness, Ba-rich: 2 nm
thickness, Sr-rich: 1.2 nm
number of periods: 30
film thickness: 96 nm
background permittivity (relative): 7
gradient coefficient g: 1.0e-10 J m3/C2
electrode screening length: 0.01 nm
MAIN RESULT
thickness fraction, Ba-rich: 0.625
thickness fraction, Sr-rich: 0.375
clamped Curie-Weiss T, Ba-rich: 518.9 K
clamped Curie-Weiss T, Sr-rich: 130.0 K
Tc, weighted mean: 373.09 K
Tc, eigenvalue, stiff limit: 373.09 K
Tc, weighted mean, Celsius: 99.9 C
five-layer test, mean: 252.45 K
five-layer test, eigenvalue: 252.45 K
AT THE TEMPERATURE OF USE
temperature: 300 K
mean quartic coefficient: 3.125e+09 J m5/C4
P, uniform formula: 16.25 uC/cm2
P, Ba-rich, finite background: 16.94 uC/cm2
P, Sr-rich, finite background: 16.41 uC/cm2
field, Ba-rich: -0.322 MV/cm
field, Sr-rich: 0.536 MV/cm
NEGLECTED EFFECTS
eb*dT/C: 0.0272
background shift, leading formula: 2.48 K
background shift, eigenvalue: 2.46 K
shift, C +10% Ba-rich, -10% Sr-rich: -18.7 K
shift, 10% strain relaxation, Ba-rich only: -13.7 K
in-plane instability T, Ba-rich: 87.5 K
in-plane instability T, Sr-rich: 130.0 K
in-plane permittivity at Tc (relative): 373
limiting period, formula: 5.85 nm
limiting period, film model: 5.94 nm
film model Tc, ideal electrodes: 375.4 K
electrode shift, uniform mode, formula: -20.8 K
film Tc, real electrodes, uniform: 354.6 K
film Tc, real electrodes, best k: 367.5 K
that best k: 0.24 1/nm
long period for comparison: 20 nm
long period: first instability: 454 K
long period: its k: 0.56 1/nm
PASS
```
